# Mean Distance from the Wall in a Triangular Well: a program that tests the result

```python
# Result under test: for an electron in V(z) = F z (z > 0) with a hard wall at
# z = 0, every eigenstate has <z> = 2 E / (3 F) and kinetic energy E / 3.
# z: distance from the wall (nm); E: energy of the z motion from the potential
# at the wall (eV); F: force (eV/nm); masses in units of the free electron mass.
# The example is a silicon channel under SiO2 with rough typical parameters.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

q = const.e
C = const.hbar**2 / (2 * const.m_e * q) * 1e18   # hbar^2/(2 m_e), eV nm^2
step = 0.005                                     # grid step, nm


def solve(potential, inverse_mass, levels):
    """Finite differences; inverse_mass lives on the half-points."""
    diagonal = C * (inverse_mass[:-1] + inverse_mass[1:]) / step**2 + potential
    off = -C * inverse_mass[1:-1] / step**2
    energy, psi = eigh_tridiagonal(diagonal, off, select='i',
                                   select_range=(0, levels - 1))
    return energy, psi / np.sqrt(step)


def mean(values, wave):
    return np.sum(values * wave**2) * step


# --- Symbolic checks: commutator and boundary terms at the wall ---
x = sp.symbols('x', positive=True)
f, V = sp.Function('f')(x), sp.Function('V')(x)


def stretch(g):
    return x * sp.diff(g, x) + g / 2


def hamilton(g, pot):
    return -sp.diff(g, x, 2) / 2 + pot * g


commutator = hamilton(stretch(f), V) - stretch(hamilton(f, V))
assert sp.simplify(sp.expand(
    commutator - (-sp.diff(f, x, 2) - x * sp.diff(V, x) * f))) == 0

trial = x * (1 + x) * sp.exp(-x)                 # vanishes at the wall


def boundary_term(chi):
    integrand = trial * hamilton(chi, x) - chi * hamilton(trial, x)
    return sp.integrate(sp.expand(integrand), (x, 0, sp.oo))


assert sp.simplify(boundary_term(stretch(trial))) == 0
slope_at_wall = sp.diff(trial, x).subs(x, 0)
assert sp.simplify(boundary_term(sp.diff(trial, x)) + slope_at_wall**2 / 2) == 0

# --- Airy states by quadrature, in scaled units (length l, energy F l) ---
zeros = -ai_zeros(5)[0]
for a in zeros:
    def integral(g):
        return quad(g, 0, a + 12, limit=300, epsabs=1e-12, epsrel=1e-11)[0]
    norm = integral(lambda s: airy(s - a)[0]**2)
    position = integral(lambda s: s * airy(s - a)[0]**2) / norm
    kinetic = integral(lambda s: airy(s - a)[1]**2) / norm
    assert abs(position / a - 2 / 3) < 1e-8
    assert abs(kinetic / a - 1 / 3) < 1e-8
    assert abs(airy(-a)[1]**2 / norm - 1) < 1e-8     # wall force equals F

# --- Classical bouncing ball: time spent is proportional to 1/speed ---
time_weight = quad(lambda u: 1 / np.sqrt(1 - u), 0, 1)[0]
classical = quad(lambda u: u / np.sqrt(1 - u), 0, 1)[0] / time_weight
assert abs(classical - 2 / 3) < 1e-7

# --- Example inputs (rough typical values) ---
field = 0.5                  # surface field, MV/cm
F = field * 0.1              # eV/nm
m_heavy, m_light = 0.92, 0.19
barrier, m_oxide, oxide_nm = 3.1, 0.5, 3.0
eps_si, eps_ox = 11.7, 3.9
sheet_cm2, doping_cm3 = 5e11, 5.5e17
temperature, breakdown = 300.0, 10.0

# --- Direct diagonalization for two masses and two fields ---
z = np.arange(1, 5000) * step
for mass in (m_heavy, m_light):
    for force in (F, 2 * F):
        inv = np.full(z.size + 1, 1 / mass)
        E_test, psi_test = solve(force * z, inv, 4)
        unit = (C / (mass * force))**(1 / 3) * force
        # grid error is of order step^2, relative size below 1e-4
        assert np.allclose(E_test, zeros[:4] * unit, rtol=1e-4)
        for n in range(4):
            w = psi_test[:, n]
            assert abs(force * mean(z, w) / E_test[n] - 2 / 3) < 1e-4
            slope = (4 * w[0] - w[1]) / (2 * step)
            assert abs(C / mass * slope**2 / force - 1) < 1e-3

inv_heavy = np.full(z.size + 1, 1 / m_heavy)
inv_light = np.full(z.size + 1, 1 / m_light)
E_heavy, psi_heavy = solve(F * z, inv_heavy, 6)
E_light, psi_light = solve(F * z, inv_light, 6)
E1, psi1 = E_heavy[0], psi_heavy[:, 0]
z1 = mean(z, psi1)
gradient = np.diff(np.concatenate(([0.0], psi1, [0.0]))) / step
T1 = C / m_heavy * np.sum(gradient**2) * step
length = (C / (m_heavy * F))**(1 / 3)
assert abs(T1 / E1 - 1 / 3) < 1e-4

# --- Equal superposition of the two lowest m_heavy states over one beat ---
psi2, gap12 = psi_heavy[:, 1], E_heavy[1] - E1
period = const.h / q / gap12
z_of_t = []
for t in np.arange(64) * period / 64:
    phase = np.exp(-1j * gap12 * q * t / const.hbar)
    z_of_t.append(np.sum(z * abs(psi1 + phase * psi2)**2) * step / 2)
z_of_t = np.array(z_of_t)
z_expected = 2 * (E1 + E_heavy[1]) / 2 / (3 * F)
assert abs(z_of_t.mean() / z_expected - 1) < 1e-4
assert np.ptp(z_of_t) > 0.1 * z_expected         # not true at each instant

# --- Neglected effect: finite oxide barrier, tilted by the oxide field ---
F_ox = F * eps_si / eps_ox
n_ox = round(oxide_nm / step)
index = np.arange(-n_ox + 1, 5000)
zb = index * step
V_barrier = np.where(index < 0, barrier + F_ox * zb, F * zb)
V_barrier[index == 0] = barrier / 2
half = np.append(index - 0.5, index[-1] + 0.5)
inv_b = np.where(half < 0, 1 / m_oxide, 1 / m_heavy)
E_b, psi_b = solve(V_barrier, inv_b, 1)
E_b, psi_b = E_b[0], psi_b[:, 0]
z_b = mean(zb, psi_b)
in_oxide = np.sum(psi_b[index < 0]**2) * step
kappa = np.sqrt(m_oxide * (barrier - E_b) / C)
wall_shift = m_oxide / (m_heavy * kappa)
# the estimate ignores the oxide tilt and higher orders in the shift
assert abs((E1 - E_b) / (F * wall_shift) - 1) < 0.05

# --- Neglected effect: depletion and channel charge, self-consistent ---
eps = eps_si * const.epsilon_0
F_sheet = q * sheet_cm2 * 1e4 / eps * 1e-9       # V/nm
curvature = q * doping_cm3 * 1e6 / eps * 1e-18   # V/nm^2
F_dep = F - F_sheet
width = F_dep / curvature
assert width > z[-1]
density, E_old = psi1**2, E1
for _ in range(40):
    enclosed = (np.cumsum(density) - density / 2) * step
    slope_c = F_dep - curvature * z + F_sheet * (1 - enclosed)
    V_c = cumulative_trapezoid(np.concatenate(([F], slope_c)), dx=step)
    E_c, psi_c = solve(V_c, inv_heavy, 1)
    E_c, psi_c = E_c[0], psi_c[:, 0]
    change, E_old = abs(E_c - E_old), E_c
    density = psi_c**2
    if change < 1e-10:
        break
assert change < 1e-8
z_c = mean(z, psi_c)
assert abs(2 * (E_c - mean(V_c, psi_c)) / mean(z * slope_c, psi_c) - 1) < 1e-3
bending = F_dep * width / 2 + F_sheet * z_c

# --- Neglected effect: image potential at a thick oxide (no gate image) ---
# A metal gate behind a 3 nm oxide would cancel more than half of the rise in E.
image = (q / (16 * np.pi * const.epsilon_0) * 1e9
         * (eps_si - eps_ox) / (eps_si * (eps_si + eps_ox)))
V_i = F * z + image / z
E_i, psi_i = solve(V_i, inv_heavy, 1)
E_i, psi_i = E_i[0], psi_i[:, 0]
z_i = mean(z, psi_i)
virial_i = mean(F * z - image / z, psi_i)
assert abs(2 * (E_i - mean(V_i, psi_i)) / virial_i - 1) < 1e-3

# --- Neglected effect: thermal filling of subbands, Fermi statistics ---
kT = const.k * temperature / q
E_all = np.concatenate((E_heavy, E_light))
z_all = np.array([mean(z, p[:, n]) for p in (psi_heavy, psi_light)
                  for n in range(6)])
dos = np.repeat([2 * m_light, 4 * np.sqrt(m_light * m_heavy)], 6)
dos = dos / (2 * np.pi * C)                      # 1/(eV nm^2), with spin
sheet = sheet_cm2 * 1e-14                        # 1/nm^2


def filling(fermi):
    return dos * kT * np.logaddexp(0, (fermi - E_all) / kT)


fermi = brentq(lambda mu: filling(mu).sum() - sheet, -1, 1)
share = filling(fermi) / sheet
E_mean, z_mean = share @ E_all, share @ z_all
assert abs(F * z_mean / E_mean - 2 / 3) < 1e-4

# --- Neglected effect: tunnelling through the oxide (WKB exponent only) ---
exponent = 2 * quad(lambda s: np.sqrt(
    m_oxide * (barrier - E1 - F_ox * s) / C), 0, oxide_nm)[0]
bounce = 2 * np.sqrt(2 * m_heavy * const.m_e * E1 * q) / (F * q * 1e9)
escape = bounce * np.exp(exponent)

print(f"surface field: {field:.2f} MV/cm")
print(f"force F: {F:.3f} eV/nm")
print(f"confinement mass, lowest valleys: {m_heavy:.2f} m_e")
print(f"confinement mass, other valleys: {m_light:.2f} m_e")
print(f"hbar^2/(2 m_e): {C:.5f} eV nm^2")
print(f"length l: {length:.4f} nm")
print(f"energy unit F l: {1e3 * F * length:.2f} meV")
print(f"first Airy number a_1: {zeros[0]:.5f}")
print(f"subband edge E_1: {1e3 * E1:.2f} meV")
print(f"turning point E_1/F: {E1 / F:.4f} nm")
print(f"2 E_1/(3 F): {2 * E1 / (3 * F):.4f} nm")
print(f"<z> from wave function: {z1:.4f} nm")
print(f"kinetic energy: {1e3 * T1:.2f} meV")
print(f"potential energy F<z>: {1e3 * F * z1:.2f} meV")
print(f"lowest valleys, second edge E_2: {1e3 * E_heavy[1]:.2f} meV")
print(f"lowest valleys, second <z>: {z_all[1]:.4f} nm")
print(f"other valleys, lowest edge: {1e3 * E_light[0]:.2f} meV")
print(f"other valleys, lowest <z>: {z_all[6]:.4f} nm")
print(f"classical time-averaged height/top: {classical:.5f}")
print(f"superposition 1+2, beat period: {1e15 * period:.2f} fs")
print(f"superposition, smallest <z>: {z_of_t.min():.3f} nm")
print(f"superposition, largest <z>: {z_of_t.max():.3f} nm")
print(f"superposition, time mean <z>: {z_of_t.mean():.3f} nm")
print(f"SiO2 barrier: {barrier:.1f} eV, mass {m_oxide:.1f} m_e")
print(f"SiO2 thickness: {oxide_nm:.1f} nm")
print(f"permittivities Si, SiO2: {eps_si:.1f}, {eps_ox:.1f}")
print(f"channel density: {sheet_cm2:.1e} cm^-2")
print(f"doping: {doping_cm3:.1e} cm^-3")
for name, e, d in (("ideal well", E1, z1), ("finite barrier", E_b, z_b),
                   ("charge bending", E_c, z_c), ("image term, thick oxide", E_i, z_i)):
    print(f"{name}: E {1e3 * e:.1f} meV, <z> {d:.3f} nm, "
          f"F<z>/E {F * d / e:.4f}")
print(f"probability in oxide: {100 * in_oxide:.3f} %")
print(f"effective wall shift: {wall_shift:.4f} nm")
print(f"channel-charge part of field: {10 * F_sheet:.3f} MV/cm")
print(f"depletion width: {width:.1f} nm")
print(f"total band bending: {bending:.2f} eV")
print(f"temperature: {temperature:.0f} K, kT {1e3 * kT:.2f} meV")
print(f"Fermi level minus E_1: {1e3 * (fermi - E1):.1f} meV")
print(f"share in lowest subband: {100 * share[0]:.1f} %")
print(f"share in other valleys: {100 * share[6:].sum():.1f} %")
print(f"population mean of E: {1e3 * E_mean:.1f} meV")
print(f"population mean of z: {z_mean:.3f} nm")
print(f"oxide field: {10 * F_ox:.2f} MV/cm")
print(f"rough oxide breakdown field: {breakdown:.0f} MV/cm")
print(f"WKB tunnelling exponent: {exponent:.1f}")
print(f"classical bounce time: {1e15 * bounce:.1f} fs")
print(f"rough escape time: {escape:.0e} s")
print("OK")
```

Running it gives:

```
surface field: 0.50 MV/cm
force F: 0.050 eV/nm
confinement mass, lowest valleys: 0.92 m_e
confinement mass, other valleys: 0.19 m_e
hbar^2/(2 m_e): 0.03810 eV nm^2
length l: 0.9391 nm
energy unit F l: 46.96 meV
first Airy number a_1: 2.33811
subband edge E_1: 109.79 meV
turning point E_1/F: 2.1958 nm
2 E_1/(3 F): 1.4638 nm
<z> from wave function: 1.4638 nm
kinetic energy: 36.60 meV
potential energy F<z>: 73.19 meV
lowest valleys, second edge E_2: 191.95 meV
lowest valleys, second <z>: 2.5594 nm
other valleys, lowest edge: 185.74 meV
other valleys, lowest <z>: 2.4765 nm
classical time-averaged height/top: 0.66667
superposition 1+2, beat period: 50.33 fs
superposition, smallest <z>: 1.398 nm
superposition, largest <z>: 2.625 nm
superposition, time mean <z>: 2.012 nm
SiO2 barrier: 3.1 eV, mass 0.5 m_e
SiO2 thickness: 3.0 nm
permittivities Si, SiO2: 11.7, 3.9
channel density: 5.0e+11 cm^-2
doping: 5.5e+17 cm^-3
ideal well: E 109.8 meV, <z> 1.464 nm, F<z>/E 0.6667
finite barrier: E 105.5 meV, <z> 1.377 nm, F<z>/E 0.6527
charge bending: E 105.8 meV, <z> 1.533 nm, F<z>/E 0.7240
image term, thick oxide: E 123.0 meV, <z> 1.555 nm, F<z>/E 0.6323
probability in oxide: 0.069 %
effective wall shift: 0.0867 nm
channel-charge part of field: 0.077 MV/cm
depletion width: 49.7 nm
total band bending: 1.06 eV
temperature: 300 K, kT 25.85 meV
Fermi level minus E_1: -59.8 meV
share in lowest subband: 77.4 %
share in other valleys: 19.0 %
population mean of E: 127.5 meV
population mean of z: 1.700 nm
oxide field: 1.50 MV/cm
rough oxide breakdown field: 10 MV/cm
WKB tunnelling exponent: 36.1
classical bounce time: 42.9 fs
rough escape time: 2e+02 s
OK
```
